# Linearized quasiparticle self-consistent GW from the imaginary frequency axis: test program

```python
"""Linearized quasiparticle self-consistent GW (LQSGW).
Result under test: with Sigma(i w) = Sigma(0) + i w Sigma' near w = 0 and
Z = (1 - Sigma')^-1, the Green's function is
  G(i w) ~ Z^1/2 [i w - H_QP]^-1 Z^1/2,
  H_QP = Z^1/2 (H + Sigma(0) - mu) Z^1/2  (Hermitian, 0 < Z <= 1).
H: Hartree Hamiltonian; Sigma: exchange plus correlation self-energy;
mu: chemical potential; w: imaginary frequency measured from mu.
Part 1 uses a complex Hermitian system coupled to a bath (exact G known).
Part 2 iterates LQSGW for H2 using imaginary frequencies only and checks it
against an RPA pole expansion. Hartree atomic units, zero temperature.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
W0 = 0.01  # lowest sampled imaginary frequency; the second one is 3*W0


def dagger(a):
    return a.conj().T


def zero_frequency_limits(sigma_1, sigma_3, w):
    """Sigma(0) and slope from samples at w and 3w (gapped system)."""
    herm = [(s + dagger(s)) / 2 for s in (sigma_1, sigma_3)]
    slope = [(s - dagger(s)) / (2j * x)
             for s, x in ((sigma_1, w), (sigma_3, 3 * w))]
    return (9 * herm[0] - herm[1]) / 8, (9 * slope[0] - slope[1]) / 8


def positive_root_of_z(slope):
    """Positive square root of Z = (1 - slope)^-1, and eigenvalues of Z."""
    vals, vecs = np.linalg.eigh(np.eye(len(slope)) - slope)
    assert vals.min() >= 1 - 1e-8
    return (vecs / np.sqrt(vals)) @ dagger(vecs), 1 / vals


# ---------------- Part 1: system coupled to a bath ----------------
rng = np.random.default_rng(7)
n_sys, n_bath = 4, 12
noise = rng.normal(size=(n_sys, n_sys)) + 1j * rng.normal(size=(n_sys, n_sys))
h_sys = np.diag([-1.0, -0.5, 0.6, 1.2]) + 0.05 * (noise + dagger(noise))
coupling = 0.15 * (rng.normal(size=(n_sys, n_bath))
                   + 1j * rng.normal(size=(n_sys, n_bath)))
bath = np.concatenate([rng.uniform(1, 3, 9), -rng.uniform(1.5, 3, 3)])


def enlarged(h):
    return np.block([[h, coupling], [dagger(coupling), np.diag(bath)]])


def exact_green(w):
    full = 1j * w * np.eye(n_sys + n_bath) - enlarged(h_sys)
    return np.linalg.inv(full)[:n_sys, :n_sys]


def exact_sigma(w):
    return 1j * w * np.eye(n_sys) - h_sys - np.linalg.inv(exact_green(w))


assert np.allclose(exact_sigma(-0.3), dagger(exact_sigma(0.3)), atol=1e-12)
sig0, slope = zero_frequency_limits(exact_sigma(W0), exact_sigma(3 * W0), W0)
assert np.allclose(sig0, -(coupling / bath) @ dagger(coupling), atol=1e-6)
assert np.allclose(slope, -(coupling / bath**2) @ dagger(coupling), atol=1e-6)
# entrywise real part is not the Hermitian part for a complex basis
entrywise_error = np.linalg.norm(exact_sigma(W0).real - sig0)
assert entrywise_error > 1e-3

z_half, z_vals = positive_root_of_z(slope)
a_static = h_sys + sig0
h_qp = z_half @ a_static @ z_half
assert np.allclose(h_qp, dagger(h_qp), atol=1e-12)
e_qp, phi_qp = np.linalg.eigh(h_qp)
e_general = eigh(a_static, np.eye(n_sys) - slope, eigvals_only=True)
assert np.allclose(e_qp, e_general, atol=1e-10)
assert np.sum(e_qp < 0) == np.sum(np.linalg.eigvalsh(a_static) < 0)


def inverse_green_error(w):
    g_lin = z_half @ np.linalg.inv(1j * w * np.eye(n_sys) - h_qp) @ z_half
    return np.linalg.norm(np.linalg.inv(exact_green(w)) - np.linalg.inv(g_lin))


order = np.log2(inverse_green_error(0.1) / inverse_green_error(0.05))
assert abs(order - 2) < 0.1

# another root L of Z = L L^dagger: same energies, other occupied space
chol = np.linalg.cholesky(z_half @ z_half)
e_chol, phi_chol = np.linalg.eigh(dagger(chol) @ a_static @ chol)
assert np.allclose(e_chol, e_qp, atol=1e-10)
occ_a, occ_b = phi_qp[:, e_qp < 0], phi_chol[:, e_chol < 0]
root_change = np.linalg.norm(occ_a @ dagger(occ_a) - occ_b @ dagger(occ_b))
assert root_change > 1e-3
dist_positive = np.linalg.norm(z_half - np.eye(n_sys))
dist_chol = np.linalg.norm(chol - np.eye(n_sys))
assert dist_positive < dist_chol
for _ in range(20):
    q, _r = np.linalg.qr(rng.normal(size=(n_sys, n_sys))
                         + 1j * rng.normal(size=(n_sys, n_sys)))
    assert dist_positive < np.linalg.norm(z_half @ q - np.eye(n_sys))

# leading error of a quasiparticle energy close to mu, and exact zero mode
level = np.linalg.eigvalsh(a_static)[1]
curvature = -2 * (coupling / bath**3) @ dagger(coupling)
for offset in (0.01, 0.0):
    shift = (offset - level) * np.eye(n_sys)
    e_lin, phi = np.linalg.eigh(z_half @ (a_static + shift) @ z_half)
    k = np.argmin(abs(e_lin))
    full_poles = np.linalg.eigvalsh(enlarged(h_sys + shift))
    e_full = full_poles[np.argmin(abs(full_poles))]
    if offset > 0:
        psi = z_half @ phi[:, k]
        predicted = 0.5 * e_lin[k]**2 * (psi.conj() @ curvature @ psi).real
        error_ratio = (e_full - e_lin[k]) / predicted
        assert abs(error_ratio - 1) < 0.05
    else:
        assert abs(e_full) < 1e-6 and abs(e_lin[k]) < 1e-6

# gapless spectra on |nu| < 1: Gamma = nu^2, then Gamma = 1
w_small = 1e-3
slope_fl = -2 * quad(lambda v: v**2 / (v**2 + w_small**2), 0, 1,
                     points=[w_small, 10 * w_small], limit=200)[0]
fermi_coefficient = (slope_fl + 2) / w_small
assert abs(fermi_coefficient - np.pi) < 0.01
im_flat = -2 * quad(lambda v: w_small / (v**2 + w_small**2), 0, 1,
                    points=[w_small, 10 * w_small], limit=200)[0]
assert abs(im_flat + np.pi) < 0.01

# ---------------- Part 2: LQSGW for H2 ----------------
bond = 1.4
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond)]], unit="Bohr",
            basis="cc-pvtz", verbose=0)
overlap = mol.intor("int1e_ovlp")
h_core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
n = len(h_core)
eri = mol.intor("int2e").reshape(n, n, n, n)


def fock_matrix(c_occ):
    density = 2 * np.outer(c_occ, c_occ)
    coulomb = np.tensordot(eri, density, axes=([2, 3], [0, 1]))
    exchange = np.tensordot(eri, density, axes=([1, 2], [0, 1]))
    return h_core + coulomb - exchange / 2


def hartree_fock():
    eps, c = eigh(h_core, overlap)
    for _ in range(200):
        new_eps, c = eigh(fock_matrix(c[:, 0]), overlap)
        change = np.max(abs(new_eps - eps))
        eps = new_eps
        if change < 1e-11:
            return eps, c
    raise AssertionError("Hartree-Fock not converged")


def pair_integrals(c):
    """Integrals (p m | occ a), stored as [m, p, a]."""
    t = np.einsum("abcd,c->abd", eri, c[:, 0]) @ c[:, 1:]
    return np.einsum("abs,am,bp->mps", t, c, c, optimize=True)


nodes, weights = np.polynomial.legendre.leggauss(56)
freqs = (1 + nodes) / (1 - nodes)
freq_weights = 2 * weights / (1 - nodes)**2


def sigma_c_imaginary(eps, pair, mu, samples):
    """Correlation self-energy by quadrature over imaginary frequency."""
    gaps = eps[1:] - eps[0]
    kernel = pair[0, 1:, :]
    pair_t = pair.transpose(0, 2, 1)
    out = [np.zeros((n, n), complex) for _ in samples]
    for f, wt in zip(freqs, freq_weights):
        chi = np.linalg.inv(np.diag(-(gaps**2 + f**2) / (4 * gaps)) - kernel)
        w_c = (pair @ chi) @ pair_t
        for k, w in enumerate(samples):
            g = (1 / (1j * (w + f) + mu - eps)
                 + 1 / (1j * (w - f) + mu - eps))
            out[k] -= wt / (2 * np.pi) * np.tensordot(g, w_c, axes=(0, 0))
    return out


def lqsgw(eps, c, fraction):
    """Self-consistent LQSGW; mu lies at the given fraction of the gap."""
    for iteration in range(1, 81):
        mu = eps[0] + fraction * (eps[1] - eps[0])
        fock = c.T @ fock_matrix(c[:, 0]) @ c
        pair = pair_integrals(c)
        s1, s3 = sigma_c_imaginary(eps, pair, mu, (W0, 3 * W0))
        s0, ds = (x.real for x in zero_frequency_limits(s1, s3, W0))
        root, z_eigs = positive_root_of_z(ds)
        energies, u = np.linalg.eigh(
            root @ (fock + s0 - mu * np.eye(n)) @ root)
        assert np.sum(energies < 0) == 1
        c_new = c @ u
        change = max(np.max(abs(mu + energies - eps)),
                     np.max(abs(np.outer(c_new[:, 0], c_new[:, 0])
                                - np.outer(c[:, 0], c[:, 0]))))
        if change < 1e-8:
            return dict(eps=eps, mu=mu, fock=fock, pair=pair, s0=s0, ds=ds,
                        root=root, z=z_eigs, e=energies, u=u, it=iteration)
        eps, c = mu + energies, c_new
    raise AssertionError("LQSGW not converged")


eps_hf, c_hf = hartree_fock()
res = lqsgw(eps_hf, c_hf, 0.5)
eps, mu, pair = res["eps"], res["mu"], res["pair"]

# independent road: RPA excitation energies give all poles of Sigma_c
gaps = eps[1:] - eps[0]
root_gap = np.sqrt(gaps)
rpa = np.diag(gaps**2) + 4 * root_gap[:, None] * pair[0, 1:, :] * root_gap
omega_sq, vec = np.linalg.eigh(rpa)
omega = np.sqrt(omega_sq)
amplitude = np.sqrt(2) * root_gap[:, None] * vec / np.sqrt(omega)
residue = (pair @ amplitude).transpose(1, 0, 2).reshape(n, -1)
side = np.where(np.arange(n) == 0, -1.0, 1.0)
poles = (eps[:, None] + side[:, None] * omega[None, :]).ravel()
rel = poles - mu
s0_poles = -(residue / rel) @ residue.T
ds_poles = -(residue / rel**2) @ residue.T
err_s0 = np.max(abs(s0_poles - res["s0"]))
err_ds = np.max(abs(ds_poles - res["ds"]))
assert err_s0 < 1e-6 and err_ds < 1e-6

# full poles of G for the same fixed self-energy
big = np.block([[res["fock"], residue], [residue.T, np.diag(poles)]])
full_e, full_v = np.linalg.eigh(big)
full_weight = np.sum(full_v[:n]**2, axis=0)
first_above = np.searchsorted(full_e, mu)
static_e = np.linalg.eigvalsh(res["fock"] + res["s0"])
curv = -2 * (residue / rel**3) @ residue.T
rows = []
for name, k, j in (("HOMO", 0, first_above - 1), ("LUMO", 1, first_above)):
    psi = res["root"] @ res["u"][:, k]
    linear = mu + res["e"][k]
    estimate = 0.5 * res["e"][k]**2 * (psi @ curv @ psi)
    assert abs(linear - full_e[j]) < abs(static_e[k] - full_e[j])
    rows.append((name, static_e[k], linear, full_e[j], estimate,
                 psi @ psi, full_weight[j]))

low_mu = lqsgw(eps_hf, c_hf, 0.25)
high_mu = lqsgw(eps_hf, c_hf, 0.75)
homos = [r["eps"][0] for r in (low_mu, res, high_mu)]
lumos = [r["eps"][1] for r in (low_mu, res, high_mu)]
assert max(homos) - min(homos) > 1e-5

# full CI ionization energy in the same basis (nuclear repulsion cancels)
h_mo = c_hf.T @ h_core @ c_hf
eri_mo = np.einsum("abcd,ap,br,cq,ds->pqrs", eri, c_hf, c_hf, c_hf, c_hf,
                   optimize=True).reshape(n * n, n * n)
two_electron = np.kron(h_mo, np.eye(n)) + np.kron(np.eye(n), h_mo) + eri_mo
e_neutral = eigh(two_electron, eigvals_only=True, subset_by_index=[0, 0])[0]
e_cation = np.linalg.eigvalsh(h_mo)[0]
ip_ci = e_cation - e_neutral
assert e_neutral < h_mo[0, 0] + eps_hf[0]  # below the Hartree-Fock energy

print("BATH MODEL (energies in hartree)")
print(f"system levels, bath levels: {n_sys}, {n_bath}")
print(f"smallest, largest eigenvalue of Z: {z_vals.min():.4f}, {z_vals.max():.4f}")
print("H_QP eigenvalues:", " ".join(f"{x:.4f}" for x in e_qp))
print(f"order in w of the error of G^-1: {order:.3f}")
print(f"norm error if entrywise real part is used: {entrywise_error:.4f} hartree")
print(f"occupied projector change, Cholesky root: {root_change:.4f}")
print(f"norm of L-1, positive root: {dist_positive:.5f}")
print(f"norm of L-1, Cholesky root: {dist_chol:.5f}")
print(f"actual/predicted energy error near mu: {error_ratio:.4f}")
print(f"Fermi liquid: slope correction / |w|: {fermi_coefficient:.4f}")
print(f"Gamma(0)=1: Im Sigma at w=0.001: {im_flat:.4f}")
print("H2, cc-pVTZ, LQSGW (energies in hartree)")
print(f"bond length: {bond:.2f} bohr; basis functions: {n}")
print(f"sampled imaginary frequencies: {W0:.2f}, {3 * W0:.2f} hartree")
print(f"quadrature points: {len(freqs)}; iterations: {res['it']}")
print(f"Hartree-Fock HOMO, LUMO: {eps_hf[0]:.5f}, {eps_hf[1]:.5f}")
print(f"midgap mu: {mu:.5f}")
print(f"smallest, largest eigenvalue of Z: {res['z'].min():.4f}, {res['z'].max():.4f}")
print(f"max deviation from pole sums, Sigma_c(0): {err_s0:.1e} hartree")
print(f"max deviation from pole sums, slope: {err_ds:.1e}")
print(f"Sigma_c pole nearest below mu, minus mu: {rel[rel < 0].max():.4f}")
print(f"Sigma_c pole nearest above mu, minus mu: {rel[rel > 0].min():.4f}")
for name, stat, lin, full, est, weight, fweight in rows:
    print(f"{name} static Sigma(0) only: {stat:.5f}")
    print(f"{name} linearized (LQSGW): {lin:.5f}")
    print(f"{name} full pole, same Sigma: {full:.5f}")
    print(f"{name} full minus linearized: {full - lin:.5f}")
    print(f"{name} second-order estimate of that: {est:.5f}")
    print(f"{name} weight, linearized and full: {weight:.4f}, {fweight:.4f}")
for frac, a, b in zip((0.25, 0.50, 0.75), homos, lumos):
    print(f"mu at {frac:.2f} of gap: HOMO {a:.5f}, LUMO {b:.5f}")
print(f"LQSGW ionization energy: {-eps[0]:.5f} hartree = {-eps[0] * HARTREE_EV:.3f} eV")
print(f"full CI ionization energy: {ip_ci:.5f} hartree = {ip_ci * HARTREE_EV:.3f} eV")
print(f"Hartree-Fock -HOMO: {-eps_hf[0] * HARTREE_EV:.3f} eV")
print(f"LQSGW gap: {eps[1] - eps[0]:.5f} hartree = {(eps[1] - eps[0]) * HARTREE_EV:.3f} eV")
print("all tests passed")
```

It prints:

```
BATH MODEL (energies in hartree)
system levels, bath levels: 4, 12
smallest, largest eigenvalue of Z: 0.8727, 0.9724
H_QP eigenvalues: -1.0425 -0.6580 0.5686 1.0616
order in w of the error of G^-1: 1.999
norm error if entrywise real part is used: 0.1435 hartree
occupied projector change, Cholesky root: 0.0272
norm of L-1, positive root: 0.08736
norm of L-1, Cholesky root: 0.09223
actual/predicted energy error near mu: 1.0064
Fermi liquid: slope correction / |w|: 3.1396
Gamma(0)=1: Im Sigma at w=0.001: -3.1396
H2, cc-pVTZ, LQSGW (energies in hartree)
bond length: 1.40 bohr; basis functions: 28
sampled imaginary frequencies: 0.01, 0.03 hartree
quadrature points: 56; iterations: 11
Hartree-Fock HOMO, LUMO: -0.59443, 0.16714
midgap mu: -0.22341
smallest, largest eigenvalue of Z: 0.9544, 0.9994
max deviation from pole sums, Sigma_c(0): 3.1e-10 hartree
max deviation from pole sums, slope: 5.3e-10
Sigma_c pole nearest below mu, minus mu: -1.2061
Sigma_c pole nearest above mu, minus mu: 1.2061
HOMO static Sigma(0) only: -0.62043
HOMO linearized (LQSGW): -0.60573
HOMO full pole, same Sigma: -0.60446
HOMO full minus linearized: 0.00127
HOMO second-order estimate of that: 0.00046
HOMO weight, linearized and full: 0.9631, 0.9542
LUMO static Sigma(0) only: 0.16200
LUMO linearized (LQSGW): 0.15891
LUMO full pole, same Sigma: 0.15875
LUMO full minus linearized: -0.00016
LUMO second-order estimate of that: -0.00001
LUMO weight, linearized and full: 0.9919, 0.9907
mu at 0.25 of gap: HOMO -0.60454, LUMO 0.15886
mu at 0.50 of gap: HOMO -0.60573, LUMO 0.15891
mu at 0.75 of gap: HOMO -0.60583, LUMO 0.15882
LQSGW ionization energy: 0.60573 hartree = 16.483 eV
full CI ionization energy: 0.60296 hartree = 16.407 eV
Hartree-Fock -HOMO: 16.175 eV
LQSGW gap: 0.76464 hartree = 20.807 eV
all tests passed
```
